# The Overdamped Committor at a Parabolic Barrier and Its Corrections: verification in Python

```python
"""Committor of overdamped motion near a parabolic barrier.

Result under test: for V(x) = -k x^2/2, uniform friction and distant borders,
    q(x) = (1 + erf(x / (sigma sqrt(2)))) / 2,  sigma = sqrt(kT/k),
so q(0) = 1/2.  q is the probability of reaching the product border (at x > 0)
before the reactant border (at x < 0).  k: barrier curvature, kT: thermal energy,
c and g: cubic and quartic coefficients of the full model profile
    V(x) = -k x^2/2 + c x^3/3 + g x^4/4.
Energies are in eV and lengths in angstrom unless a name says SI.
Phi, the normal distribution function, is scipy.special.ndtr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded, solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.special import erf, ndtr, ndtri

rng = np.random.default_rng(12345)

# ---------------------------------------------------------------- inputs
temperature = 300.0          # K
k, c, g = 0.5, 0.1, 0.2      # eV/A^2, eV/A^3, eV/A^4
mass_u = 60.0                # leaving propan-2-ol molecule
viscosity_mPas = 2.0         # rough typical value
radius = 2.5                 # A, rough typical value
friction_gradient = 0.2      # 1/A, D proportional to exp(0.2 x)
near_left, near_right = -0.3, 0.6   # A, borders drawn too near the top
warm_temperature = 350.0     # K

kB_eV = const.k / const.e
kT = kB_eV * temperature
sigma = np.sqrt(kT / k)


def q_parabola(x):
    return 0.5 * (1 + erf(x / (sigma * np.sqrt(2))))


def q_borders(x, left, right):
    scale = sigma * np.sqrt(2)
    return ((erf(x / scale) - erf(left / scale))
            / (erf(right / scale) - erf(left / scale)))


def profile(x):
    return -k * x**2 / 2 + c * x**3 / 3 + g * x**4 / 4


def profile_slope(x):
    return -k * x + c * x**2 + g * x**3


def solve_backward(slope, left, right, dlnD=0.0, nodes=4001):
    """Finite differences for q'' + (dlnD - V'/kT) q' = 0, q = 0 and 1."""
    x = np.linspace(left, right, nodes)
    h = x[1] - x[0]
    drift = dlnD - slope(x[1:-1]) / kT
    lower = 1 / h**2 - drift / (2 * h)
    upper = 1 / h**2 + drift / (2 * h)
    bands = np.zeros((3, nodes - 2))
    bands[0, 1:] = upper[:-1]
    bands[1] = -2 / h**2
    bands[2, :-1] = lower[1:]
    rhs = np.zeros(nodes - 2)
    rhs[-1] = -upper[-1]
    q = np.concatenate(([0.0], solve_banded((1, 1), bands, rhs), [1.0]))
    return x, q


# ------------------------------- test: trajectories, from the definition
def shoot(start, count, border=4.0, dt=0.005):
    """Fraction of Brownian paths ending at +border; x in units of sigma."""
    x = np.full(count, start)
    arrived = 0
    while x.size:
        x = x + x * dt + np.sqrt(2 * dt) * rng.standard_normal(x.size)
        arrived += np.count_nonzero(x >= border)
        x = x[np.abs(x) < border]
    return arrived / count


shots = 20000
shot_top = shoot(0.0, shots)
shot_half = shoot(0.5, shots)
# four standard errors of 20000 trials are 0.014
assert abs(shot_top - 0.5) < 0.015
assert abs(shot_half - q_parabola(0.5 * sigma)) < 0.015

# ------------------------------- test: backward equation on the parabola
x_far, q_far = solve_backward(lambda x: -k * x, -8 * sigma, 8 * sigma)
assert np.max(np.abs(q_far - q_parabola(x_far))) < 2e-5
x_near, q_near = solve_backward(lambda x: -k * x, near_left, near_right)
assert np.max(np.abs(q_near - q_borders(x_near, near_left, near_right))) < 2e-5
top_near = q_borders(0.0, near_left, near_right)
assert abs(top_near - 0.5) > 0.01
x90 = sigma * ndtri(0.9)
assert abs(np.interp(0.9, q_far, x_far) - x90) < 1e-4
drop90 = k * x90**2 / 2

# ------------------------------- test: full profile and skewness laws
wells = np.sort(np.roots([g, c, -k]).real)
left_well, right_well = wells


def q_profile(x, thermal):
    """Committor of the full profile by quadrature, at any temperature."""
    width = np.sqrt(thermal / k)
    low = max(left_well, -8 * width)
    high = min(right_well, 8 * width)

    def weight(y):
        return np.exp(profile(y) / thermal)
    part = quad(weight, low, x, epsabs=0, epsrel=1e-11, limit=200)[0]
    rest = quad(weight, x, high, epsabs=0, epsrel=1e-11, limit=200)[0]
    return part / (part + rest)


def half_point(thermal):
    width = np.sqrt(thermal / k)
    return brentq(lambda x: q_profile(x, thermal) - 0.5,
                  -width, width, xtol=1e-13)


def skew_shift(thermal):
    return -2 * c / 3 * np.sqrt(thermal) / (np.sqrt(2 * np.pi) * k**1.5)


def skew_half_point(thermal):
    return 2 * c * thermal / (3 * k**2)


x_full, q_full = solve_backward(profile_slope, left_well, right_well)
sample = np.array([-0.4, -0.2, 0.0, 0.2, 0.4])
full_sample = np.array([q_profile(x, kT) for x in sample])
assert np.max(np.abs(np.interp(sample, x_full, q_full) - full_sample)) < 5e-5

shift_errors, point_errors = [], []
for thermal in (kT / 10, kT / 100):
    shift_errors.append(
        abs((q_profile(0.0, thermal) - 0.5) / skew_shift(thermal) - 1))
    point_errors.append(
        abs(half_point(thermal) / skew_half_point(thermal) - 1))
# the neglected terms are of relative order kT, so they fall tenfold
assert shift_errors[1] < 0.005 and point_errors[1] < 0.005
assert shift_errors[0] > 5 * shift_errors[1]
assert point_errors[0] > 5 * point_errors[1]
top_full = q_profile(0.0, kT)
x_half = half_point(kT)
trials = 0.25 / (abs(top_full - 0.5) / 2)**2

# ------------------------------- test: friction that changes along x
x_fric, q_fric = solve_backward(lambda x: -k * x, -8 * sigma, 8 * sigma,
                                dlnD=friction_gradient)
top_friction = ndtr(friction_gradient * sigma)
assert abs(np.interp(0.0, x_fric, q_fric) - top_friction) < 2e-5

# ------------------------------- test: inertia
mass_SI = mass_u * const.atomic_mass
k_SI = k * const.e / const.angstrom**2
zeta_SI = 6 * np.pi * viscosity_mPas * 1e-3 * radius * const.angstrom
omega = np.sqrt(k_SI / mass_SI)
gamma = zeta_SI / mass_SI
damping = gamma / omega
diffusion = const.k * temperature / zeta_SI / const.angstrom**2 * 1e-12
escape_time = zeta_SI / k_SI * 1e12


def q_phase_space(x, v, damp):
    """Units: sigma for x, thermal speed for v, barrier frequency for damp."""
    s = -damp / 2 + np.sqrt(damp**2 / 4 + 1)
    return ndtr((x + s * v) / np.sqrt(damp * s))


def q_propagated(x, v, spread_v, damp):
    """Probability of x(t) > 0 at late time from exact Gaussian moments."""
    drift = np.array([[0.0, 1.0], [1.0, -damp]])
    noise = np.diag([0.0, 2 * damp])
    growth = -damp / 2 + np.sqrt(damp**2 / 4 + 1)
    flow = expm(drift * 15 / growth)
    fixed = solve_continuous_lyapunov(drift, -noise)
    cov = fixed - flow @ fixed @ flow.T
    cov = cov + flow @ np.diag([0.0, spread_v]) @ flow.T
    return ndtr((flow @ np.array([x, v]))[0] / np.sqrt(cov[0, 0]))


weak_damping = 0.1
for damp in (weak_damping, 1.0, damping):
    for x0 in (0.0, 0.7):
        for v0 in (-1.0, 1.0):
            assert abs(q_propagated(x0, v0, 0.0, damp)
                       - q_phase_space(x0, v0, damp)) < 1e-6
        # On the parabola with distant borders, the Maxwell average
        # equals the overdamped result at any uniform friction
        assert abs(q_propagated(x0, 0.0, 1.0, damp)
                   - q_parabola(x0 * sigma)) < 1e-6

# ------------------------------- test: friction with memory
# Mass-weighted x coupled to six oscillators, unit thermal energy.
bath = 6
random = rng.standard_normal((bath, bath))
K_bath = random @ random.T / bath + np.eye(bath)
coupling = 0.7 * rng.standard_normal(bath)
mean_force_curvature = 1.7
K_all = np.zeros((bath + 1, bath + 1))
K_all[1:, 1:] = K_bath
K_all[0, 1:] = K_all[1:, 0] = coupling
response = np.linalg.solve(K_bath, coupling)
K_all[0, 0] = coupling @ response - mean_force_curvature
unstable_rate = np.sqrt(-np.linalg.eigvalsh(K_all)[0])
size = bath + 1
motion = np.block([[np.zeros((size, size)), np.eye(size)],
                   [-K_all, np.zeros((size, size))]])
flow = expm(motion * 15 / unstable_rate)
start_cov = np.zeros((2 * size, 2 * size))
start_cov[1:size, 1:size] = np.linalg.inv(K_bath)
start_cov[size:, size:] = np.eye(size)
for x0 in (0.0, 0.6):
    start = np.concatenate(([x0], -response * x0, np.zeros(size)))
    late_mean = (flow @ start)[0]
    late_sd = np.sqrt((flow @ start_cov @ flow.T)[0, 0])
    assert abs(ndtr(late_mean / late_sd)
               - ndtr(x0 * np.sqrt(mean_force_curvature))) < 1e-5

# ------------------------------- test: size of tunnelling
quantum = const.hbar * omega / (const.k * temperature)
tunnel_factor = (quantum / 2) / np.sin(quantum / 2)


def transmitted(t):
    return np.exp(-t) / (1 + np.exp(-2 * np.pi * t / quantum))


tunnel_integral = (quad(transmitted, -3, 0, epsabs=1e-11, limit=200)[0]
                   + quad(transmitted, 0, 3, epsabs=1e-11, limit=200)[0]
                   + quad(transmitted, 3, 40, epsabs=1e-11, limit=200)[0])
assert abs(tunnel_integral - tunnel_factor) < 1e-7
crossover = const.hbar * omega / (2 * np.pi * const.k)

# ---------------------------------------------------------------- output
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"curvature k: {k:.2f} eV/A^2")
print(f"cubic coefficient c: {c:.2f} eV/A^3")
print(f"quartic coefficient g: {g:.2f} eV/A^4")
print(f"reactant well at: {left_well:.3f} A")
print(f"product well at: {right_well:.3f} A")
print(f"barrier from reactant: {-profile(left_well):.3f} eV")
print(f"barrier from product: {-profile(right_well):.3f} eV")
print(f"thermal width sigma: {sigma:.4f} A = {sigma / bohr:.4f} bohr")
print(f"slope of q at top: {1 / (sigma * np.sqrt(2 * np.pi)):.3f} 1/A")
print(f"q = 0.9 at x: {x90:.4f} A")
print(f"width from q = 0.1 to 0.9: {2 * x90:.4f} A")
print(f"energy below top at q = 0.9: {drop90:.5f} eV")
print(f"same in units of kT: {drop90 / kT:.4f}")
for x, q in zip(sample, full_sample):
    print(f"x = {x:+.1f} A: q erf {q_parabola(x):.4f}, full {q:.4f}")
print(f"Brownian shots per start: {shots}")
print(f"shots from top, fraction to product: {shot_top:.4f}")
print(f"shots from sigma/2, fraction: {shot_half:.4f}")
print(f"erf value at sigma/2: {q_parabola(sigma / 2):.4f}")
print(f"skewness law, q(0) - 1/2: {skew_shift(kT):.5f}")
print(f"full profile, q(0) - 1/2: {top_full - 0.5:.5f}")
print(f"skewness law, half point: {skew_half_point(kT):.5f} A")
print(f"full profile, half point: {x_half:.5f} A")
print(f"trials for std error of half that shift: {trials:.0f}")
print(f"near borders: {near_left:.1f} and {near_right:.1f} A")
print(f"q(0) with near borders: {top_near:.4f}")
print(f"gradient of ln D: {friction_gradient:.1f} 1/A")
print(f"q(0) with that gradient: {top_friction:.4f}")
print(f"mass: {mass_u:.0f} u")
print(f"viscosity: {viscosity_mPas:.1f} mPa s")
print(f"radius: {radius:.1f} A")
print(f"barrier frequency omega: {omega * 1e-12:.2f} 1/ps")
print(f"friction rate gamma: {gamma * 1e-12:.1f} 1/ps")
print(f"gamma/omega: {damping:.2f}")
print(f"diffusion constant: {diffusion:.4f} A^2/ps")
print(f"escape time zeta/k: {escape_time:.3f} ps")
print(f"q(0, +thermal speed): {q_phase_space(0, 1, damping):.4f}")
print(f"q(0, -thermal speed): {q_phase_space(0, -1, damping):.4f}")
print(f"weak friction gamma/omega: {weak_damping:.1f}")
print(f"weak, q(0, +thermal speed): {q_phase_space(0, 1, weak_damping):.4f}")
print(f"weak, q(0, -thermal speed): {q_phase_space(0, -1, weak_damping):.4f}")
print(f"tunnelling factor of rate, no friction: {tunnel_factor:.5f}")
print(f"tunnelling crossover, no friction: {crossover:.1f} K")
warm_sigma = np.sqrt(kB_eV * warm_temperature / k)
print(f"sigma at {warm_temperature:.0f} K: {warm_sigma:.4f} A")
print("tests ok")
```

Output:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
curvature k: 0.50 eV/A^2
cubic coefficient c: 0.10 eV/A^3
quartic coefficient g: 0.20 eV/A^4
reactant well at: -1.851 A
product well at: 1.351 A
barrier from reactant: 0.481 eV
barrier from product: 0.208 eV
thermal width sigma: 0.2274 A = 0.4297 bohr
slope of q at top: 1.754 1/A
q = 0.9 at x: 0.2914 A
width from q = 0.1 to 0.9: 0.5828 A
energy below top at q = 0.9: 0.02123 eV
same in units of kT: 0.8212
x = -0.4 A: q erf 0.0393, full 0.0373
x = -0.2 A: q erf 0.1895, full 0.1822
x = +0.0 A: q erf 0.5000, full 0.4860
x = +0.2 A: q erf 0.8105, full 0.7912
x = +0.4 A: q erf 0.9607, full 0.9457
Brownian shots per start: 20000
shots from top, fraction to product: 0.5004
shots from sigma/2, fraction: 0.6861
erf value at sigma/2: 0.6915
skewness law, q(0) - 1/2: -0.01210
full profile, q(0) - 1/2: -0.01402
skewness law, half point: 0.00689 A
full profile, half point: 0.00815 A
trials for std error of half that shift: 5086
near borders: -0.3 and 0.6 A
q(0) with near borders: 0.4505
gradient of ln D: 0.2 1/A
q(0) with that gradient: 0.5181
mass: 60 u
viscosity: 2.0 mPa s
radius: 2.5 A
barrier frequency omega: 8.97 1/ps
friction rate gamma: 94.6 1/ps
gamma/omega: 10.55
diffusion constant: 0.0439 A^2/ps
escape time zeta/k: 1.176 ps
q(0, +thermal speed): 0.5376
q(0, -thermal speed): 0.4624
weak friction gamma/omega: 0.1
weak, q(0, +thermal speed): 0.9990
weak, q(0, -thermal speed): 0.0010
tunnelling factor of rate, no friction: 1.00218
tunnelling crossover, no friction: 10.9 K
sigma at 350 K: 0.2456 A
tests ok
```
